# Paired UHF charge occupations and the UNO-CAS active-space rule: a numerical check

```python
"""
Result under test: for a UHF determinant, the charge density matrix P = Pa + Pb
has eigenvalues 1 + T and 1 - T, where T are the singular values of the overlap
between occupied alpha and occupied beta orbitals; unmatched alpha orbitals have
occupation 1.  Consequences for UNO-CAS active spaces are tested as well.
Symbols: a, b   corresponding alpha and beta orbitals, <a_k|b_l> = T_k delta_kl
         u, v   natural orbitals of a pair, occupations 1 + T and 1 - T
         R      side of a regular hexagonal H6 ring in bohr
Energies are in hartree.
"""
import numpy as np
from scipy.optimize import brentq
from pyscf import gto, scf, fci, ao2mo

LOW, HIGH = 0.02, 1.98          # conventional UNO-CAS occupation window
T_EDGE = HIGH - 1.0             # overlap at the edge of the window


def corresponding_orbitals(A, B, S):
    U, T, Vh = np.linalg.svd(A.conj().T @ S @ B)
    return A @ U, B @ Vh.conj().T, np.minimum(T, 1.0)


def charge_occupations(P, S):
    s, X = np.linalg.eigh(S)
    root = (X * np.sqrt(s)) @ X.T
    return np.linalg.eigvalsh(root @ P @ root)[::-1]


def strings(norb, nocc):
    return [[i for i in range(norb) if (int(w) >> i) & 1]
            for w in fci.cistring.make_strings(range(norb), nocc)]


def string_amplitudes(X):
    """Expansion of one spin factor of a determinant: all minors of X."""
    return np.array([np.linalg.det(X[occ, :]) for occ in strings(*X.shape)])


# ---------- random determinants: open shell, and forced T = 1 ----------
rng = np.random.default_rng(7)


def random_orbitals(n, m, imag=1.0):
    Z = rng.normal(size=(n, m)) + 1j * imag * rng.normal(size=(n, m))
    return np.linalg.qr(Z)[0]


A, B = random_orbitals(10, 5), random_orbitals(10, 3)
T = corresponding_orbitals(A, B, np.eye(10))[2]
found = np.linalg.eigvalsh(A @ A.conj().T + B @ B.conj().T)
expected = np.sort(np.concatenate([1 + T, 1 - T, np.ones(2), np.zeros(2)]))
error_open = np.max(np.abs(found - expected))
assert error_open < 1e-10

# 4 + 3 orbitals in 6 dimensions must share a direction, so one T equals 1
A, B = random_orbitals(6, 4), random_orbitals(6, 3)
T = corresponding_orbitals(A, B, np.eye(6))[2]
assert abs(T[0] - 1) < 1e-10 and T[1] < 0.999999
found = np.linalg.eigvalsh(A @ A.conj().T + B @ B.conj().T)
expected = np.sort(np.concatenate([[2.0, 1.0], 1 + T[1:], 1 - T[1:]]))
assert np.max(np.abs(found - expected)) < 1e-10

# open-shell <S^2> from the spin operators acting on the expanded determinant
A, B = random_orbitals(7, 4, 0.0).real, random_orbitals(7, 2, 0.0).real
T = corresponding_orbitals(A, B, np.eye(7))[2]
vector = np.outer(string_amplitudes(A), string_amplitudes(B))
s2_operator = fci.spin_op.spin_square0(vector, 7, (4, 2))[0]
assert abs(s2_operator - (1.0 * 2.0 + 2 - np.sum(T**2))) < 1e-9

# ---------- H6 ring ----------
cache = {}


def ring_uhf(R):
    key = round(float(R), 10)
    if key in cache:
        return cache[key]
    angles = np.arange(6) * np.pi / 3
    atoms = [["H", (R * np.cos(t), R * np.sin(t), 0.0)] for t in angles]
    mol = gto.M(atom=atoms, unit="Bohr", basis="cc-pvdz", verbose=0)
    guess = np.zeros((2, mol.nao, mol.nao))
    for k, first in enumerate(mol.aoslice_by_atom()[:, 2]):
        guess[k % 2, first, first] = 1.0      # alternating spins on the ring
    mf = scf.UHF(mol)
    mf.conv_tol, mf.max_cycle = 1e-10, 150
    mf.kernel(dm0=guess)
    if not mf.converged:
        density = mf.make_rdm1()
        mf = mf.newton()
        mf.kernel(dm0=density)
    assert mf.converged
    S = mol.intor("int1e_ovlp")
    A = mf.mo_coeff[0][:, mf.mo_occ[0] > 0]
    B = mf.mo_coeff[1][:, mf.mo_occ[1] > 0]
    a, b, T = corresponding_orbitals(A, B, S)
    Pa, Pb = mf.make_rdm1()
    n = charge_occupations(Pa + Pb, S)
    expected = np.zeros(mol.nao)
    expected[:6] = np.concatenate([1 + T, 1 - T])
    assert np.max(np.abs(n - np.sort(expected)[::-1])) < 1e-8
    active = n[(n > LOW) & (n < HIGH)]
    assert len(active) % 2 == 0                        # whole pairs only
    assert abs(np.sum(active) - len(active)) < 1e-8    # electrons = orbitals
    cache[key] = dict(mol=mol, mf=mf, S=S, A=A, B=B, a=a, b=b, T=T,
                      Pa=Pa, Pb=Pb, n=n, nact=len(active))
    return cache[key]


def cas_hamiltonian(mol, core, active):
    D = 2 * core @ core.T
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    J, K = scf.hf.get_jk(mol, D)
    F = J - K / 2
    constant = mol.energy_nuc() + np.sum(D * (h + F / 2))
    eri = ao2mo.kernel(mol.intor("int2e", aosym="s8"), active)
    return active.T @ (h + F) @ active, eri, constant


def cas_ground_state(mol, core, active):
    h1, eri, constant = cas_hamiltonian(mol, core, active)
    m = active.shape[1]
    solver = fci.direct_spin1.FCI()
    solver.verbose = 0
    energy, ci = solver.kernel(h1, eri, m, (m // 2, m // 2), ecore=constant)
    occupations = np.linalg.eigvalsh(solver.make_rdm1(ci, m, (m // 2, m // 2)))
    spin = fci.spin_op.spin_square0(ci, m, (m // 2, m // 2))[0]
    return energy, occupations[::-1], spin


def row(values, digits=5):
    return " ".join(f"{x:.{digits}f}" for x in values)


def work_example(R):
    d = ring_uhf(R)
    mol, mf, S, T, a, b = (d[k] for k in ("mol", "mf", "S", "T", "a", "b"))
    u = (a + b) / np.sqrt(2 * (1 + T))
    v = (a - b) / np.sqrt(2 * (1 - T))
    uno = np.hstack([u, v])
    P, M = d["Pa"] + d["Pb"], d["Pa"] - d["Pb"]
    assert np.allclose(uno.T @ S @ uno, np.eye(6), atol=1e-8)
    assert np.allclose(P @ S @ u, u * (1 + T), atol=1e-7)
    assert np.allclose(P @ S @ v, v * (1 - T), atol=1e-7)
    assert np.allclose(M @ S @ u, v * np.sqrt(1 - T**2), atol=1e-7)
    assert np.allclose(P @ S @ P + M @ S @ M, 2 * P, atol=1e-7)

    # two-electron function a(1)b(2) of each pair in the basis u, v
    for k in range(3):
        w = np.column_stack([u[:, k], v[:, k]])
        C = np.outer(w.T @ S @ a[:, k], w.T @ S @ b[:, k])
        singlet, triplet = (C + C.T) / 2, (C - C.T) / 2
        assert np.allclose(singlet, np.diag([1 + T[k], T[k] - 1]) / 2, atol=1e-8)
        assert abs(np.sum(triplet**2) - (1 - T[k]**2) / 2) < 1e-8

    # the UHF determinant expanded in all determinants of the six UNOs
    ca = string_amplitudes(uno.T @ S @ d["A"])
    cb = string_amplitudes(uno.T @ S @ d["B"])
    vector = np.outer(ca, cb)
    assert abs(np.sum(vector**2) - 1) < 1e-8
    h1, eri, constant = cas_hamiltonian(mol, uno[:, :0], uno)
    e_vector = constant + fci.direct_spin1.energy(h1, eri, vector, 6, (3, 3))
    assert abs(e_vector - mf.e_tot) < 1e-7
    s2 = fci.spin_op.spin_square0(vector, 6, (3, 3))[0]
    assert abs(s2 - (3 - np.sum(T**2))) < 1e-8

    # weight left when dropped pairs are frozen as u doubly filled, v empty
    def kept_weight(dropped):
        ok = np.array([all(k in occ and k + 3 not in occ for k in dropped)
                       for occ in strings(6, 3)])
        return np.sum(vector[np.ix_(ok, ok)]**2)

    dropped = [k for k in range(3) if T[k] >= T_EDGE]
    kept = [k for k in range(3) if T[k] < T_EDGE]
    for trial in ([0], [1], [2], [0, 1], dropped):
        assert abs(kept_weight(trial) - np.prod(((1 + T[trial]) / 2)**2
                   if trial else [1.0])) < 1e-8

    e_full, n_full, spin_full = cas_ground_state(mol, uno[:, :0], uno)
    e_rule, _, spin_rule = cas_ground_state(
        mol, u[:, dropped], np.hstack([u[:, kept], v[:, kept]]))
    rhf = scf.RHF(mol)
    rhf.conv_tol, rhf.max_cycle = 1e-10, 150
    rhf.kernel()
    assert rhf.converged and mf.e_tot < rhf.e_tot
    assert e_full <= mf.e_tot + 1e-8 and e_full <= e_rule + 1e-8

    print(f"--- H6 ring, side R = {R:.2f} bohr ---")
    print("overlaps T:", row(T))
    print("six largest UHF charge occupations:", row(d["n"][:6]))
    print(f"UHF <S^2>: {s2:.5f}")
    print(f"rule selects CAS({d['nact']},{d['nact']}) (electrons, orbitals)")
    print(f"UHF weight inside selected CAS: {kept_weight(dropped):.5f}")
    print("UHF weight if only the largest-T pair is dropped:",
          f"{kept_weight([0]):.5f}")
    print(f"E(RHF): {rhf.e_tot:.6f} hartree")
    print(f"E(UHF): {mf.e_tot:.6f} hartree")
    print(f"E(selected CAS-CI): {e_rule:.6f} hartree, <S^2> {abs(spin_rule):.4f}")
    print(f"E(CAS(6,6)-CI): {e_full:.6f} hartree, <S^2> {abs(spin_full):.4f}")
    print("CAS(6,6) natural occupations:", row(n_full))
    print("largest CAS pairing defect |n + n' - 2|:",
          f"{np.max(np.abs(n_full + n_full[::-1] - 2)):.6f}")


print("H6 ring, UHF/cc-pVDZ; 3 alpha and 3 beta electrons")
print(f"basis functions: {ring_uhf(3.0)['mol'].nao}")
print(f"open-shell random test, largest occupation error: {error_open:.1e}")
print(f"window: {LOW:.2f} < n < {HIGH:.2f}; edge overlap T = {T_EDGE:.2f}")
print(f"UHF weight kept per dropped pair at edge: {((1 + T_EDGE) / 2)**2:.4f}")
print("scan: R/bohr | T1 T2 T3 | <S^2> | active orbitals")
for R in (2.0, 2.4, 2.6, 3.0, 4.0):
    d = ring_uhf(R)
    print(f"{R:.1f} | {row(d['T'], 4)} | {3 - np.sum(d['T']**2):.4f} | {d['nact']}")

R_first = brentq(lambda R: ring_uhf(R)["T"].min() - T_EDGE, 1.8, 4.0, xtol=1e-3)
R_all = brentq(lambda R: ring_uhf(R)["T"].max() - T_EDGE, 1.8, 4.0, xtol=1e-3)
print(f"smallest T crosses the edge at R = {R_first:.2f} bohr")
print(f"largest T crosses the edge at R = {R_all:.2f} bohr")

work_example(3.0)
work_example(round((R_first + R_all) / 2, 2))
print("every check passed")
```

Output:

```
H6 ring, UHF/cc-pVDZ; 3 alpha and 3 beta electrons
basis functions: 30
open-shell random test, largest occupation error: 6.7e-16
window: 0.02 < n < 1.98; edge overlap T = 0.98
UHF weight kept per dropped pair at edge: 0.9801
scan: R/bohr | T1 T2 T3 | <S^2> | active orbitals
2.0 | 1.0000 1.0000 1.0000 | 0.0000 | 0
2.4 | 0.9873 0.9304 0.9304 | 0.2939 | 4
2.6 | 0.9509 0.7918 0.7918 | 0.8418 | 6
3.0 | 0.8451 0.5734 0.5734 | 1.6282 | 6
4.0 | 0.4923 0.2596 0.2596 | 2.6228 | 6
smallest T crosses the edge at R = 2.34 bohr
largest T crosses the edge at R = 2.45 bohr
--- H6 ring, side R = 3.00 bohr ---
overlaps T: 0.84513 0.57338 0.57338
six largest UHF charge occupations: 1.84513 1.57338 1.57338 0.42662 0.42662 0.15487
UHF <S^2>: 1.62821
rule selects CAS(6,6) (electrons, orbitals)
UHF weight inside selected CAS: 1.00000
UHF weight if only the largest-T pair is dropped: 0.85113
E(RHF): -3.007741 hartree
E(UHF): -3.074552 hartree
E(selected CAS-CI): -3.147664 hartree, <S^2> 0.0000
E(CAS(6,6)-CI): -3.147664 hartree, <S^2> 0.0000
CAS(6,6) natural occupations: 1.88735 1.74946 1.74946 0.25228 0.25228 0.10917
largest CAS pairing defect |n + n' - 2|: 0.003480
--- H6 ring, side R = 2.39 bohr ---
overlaps T: 0.98879 0.93797 0.93797
six largest UHF charge occupations: 1.98879 1.93797 1.93797 0.06203 0.06203 0.01121
UHF <S^2>: 0.26273
rule selects CAS(4,4) (electrons, orbitals)
UHF weight inside selected CAS: 0.98882
UHF weight if only the largest-T pair is dropped: 0.98882
E(RHF): -3.170810 hartree
E(UHF): -3.172063 hartree
E(selected CAS-CI): -3.221580 hartree, <S^2> 0.0000
E(CAS(6,6)-CI): -3.259571 hartree, <S^2> 0.0000
CAS(6,6) natural occupations: 1.96197 1.89850 1.89850 0.10291 0.10291 0.03521
largest CAS pairing defect |n + n' - 2|: 0.002826
every check passed
```
